# Keldysh action, linewidth and occupation of a bosonic mode with loss and gain

**Question**

I have one bosonic mode, \([a,a^\dagger]=1\), that loses quanta at rate \(\kappa\) and gains them at rate \(G\):

\[
\dot\rho=\mathcal L\rho=-i\omega_0[a^\dagger a,\rho]+\kappa\left(a\rho a^\dagger-\tfrac12\{a^\dagger a,\rho\}\right)+G\left(a^\dagger\rho a-\tfrac12\{aa^\dagger,\rho\}\right).
\]

I want the Keldysh action, and from it the linewidth and the steady occupation. Three things stop me. I don't know how the jump terms, with operators on both sides of \(\rho\), enter the action. I don't know what to do with the "+1" in \(aa^\dagger=a^\dagger a+1\). And I can't see why gain should reduce the damping without also reducing the noise. What happens when \(G\) approaches \(\kappa\), and does it mean anything for a real device such as a laser below threshold?

**Answer**

The master equation assumes baths without memory, a rotating-wave coupling, and rates that do not depend on the occupation. I keep these assumptions until the laser example and measure action in units of \(\hbar\).

**From the master equation to two branches**

Use unnormalised coherent states, \(a|\alpha\rangle=\alpha|\alpha\rangle\), with \(\langle\alpha|\beta\rangle=e^{\alpha^*\beta}\) and \(1=\int\frac{d^2\alpha}{\pi}e^{-|\alpha|^2}|\alpha\rangle\langle\alpha|\). At each time \(t_k=k\delta\), insert one resolution of unity to the left of \(\rho\) (field \(a_{+,k}\)) and one to the right (field \(a_{-,k}\)). One time step then needs

\[
\langle a_{+,k+1}|\,(1+\delta\mathcal L)\big(|a_{+,k}\rangle\langle a_{-,k}|\big)\,|a_{-,k+1}\rangle .
\]

Every operator acts on the state next to it. To the left of \(\rho\), \(a\to a_{+,k}\) and \(a^\dagger\to a^*_{+,k+1}\). To the right, \(a^\dagger\to a^*_{-,k}\) and \(a\to a_{-,k+1}\). This needs normal order on the left and, in the same way, on the right, so \(aa^\dagger\) is first rewritten as \(a^\dagger a+1\).

The overlaps, combined with the Gaussian weights, give the exponents

\[
-a^*_{+,k+1}(a_{+,k+1}-a_{+,k})+a^*_{-,k}(a_{-,k+1}-a_{-,k})\;\to\;\int dt\,(-a_+^*\partial_ta_++a_-^*\partial_ta_-).
\]

With \(1+\delta\mathcal L\simeq e^{\delta\mathcal L}\), and the total weight called \(e^{iS}\), this is

\[
S=\int dt\,\big[a_+^*i\partial_ta_+-a_-^*i\partial_ta_--i\mathcal L(a_\pm)\big],
\]

\[
\begin{aligned}
\mathcal L(a_\pm)=&-i\omega_0(|a_+|^2-|a_-|^2)+\kappa\left[a_+a_-^*-\tfrac12(|a_+|^2+|a_-|^2)\right]\\
&+G\left[a_+^*a_--\tfrac12(|a_+|^2+|a_-|^2)\right].
\end{aligned}
\]

So a jump term is a product of one field from each branch.

**The "+1"**

The two halves of the anticommutator each contribute \(-G/2\), which multiplies the weight by \(e^{-GT}\) over a time \(T\). The Gaussian integral cancels this factor. Take one step from the vacuum. The fields at \(t_0\) integrate to 1, and closing the trace adds \(a_-^*a_+\), leaving

\[
\int\frac{d^2a_+d^2a_-}{\pi^2}\,e^{-|a_+|^2-|a_-|^2+G\delta\,a_+^*a_-+a_-^*a_+}
=\det\begin{pmatrix}1&-G\delta\\-1&1\end{pmatrix}^{-1}=\frac{1}{1-G\delta}.
\]

Times \(e^{-G\delta}\), this is \(1+O(\delta^2)\). For many steps the product must tend to 1 as well, because \(\mathrm{Tr}\,\mathcal L\rho=0\) keeps \(\mathrm{Tr}\,\rho=1\). The continuum action therefore omits the constant and takes the integral as normalised to \(Z=1\).

**Rotation to classical and quantum fields**

Let \(a_c=(a_++a_-)/\sqrt2\) and \(a_q=(a_+-a_-)/\sqrt2\). Then

\[
\begin{aligned}
|a_+|^2-|a_-|^2&=a_c^*a_q+a_q^*a_c, \qquad |a_+|^2+|a_-|^2=|a_c|^2+|a_q|^2,\\
a_+a_-^*&=\tfrac12\left(|a_c|^2-|a_q|^2+a_c^*a_q-a_q^*a_c\right),\\
a_+^*a_-&=\tfrac12\left(|a_c|^2-|a_q|^2-a_c^*a_q+a_q^*a_c\right).
\end{aligned}
\]

In each bracket of \(\mathcal L(a_\pm)\) the \(|a_c|^2\) terms cancel and the \(|a_q|^2\) terms add:

\[
\begin{aligned}
\text{loss: }&\kappa\left[-|a_q|^2+\tfrac12(a_c^*a_q-a_q^*a_c)\right],\\
\text{gain: }&G\left[-|a_q|^2-\tfrac12(a_c^*a_q-a_q^*a_c)\right].
\end{aligned}
\]

Multiply by \(-i\) and define \(\Gamma=\kappa-G\). The time-derivative terms rotate like \(|a_+|^2-|a_-|^2\), into \(a_c^*i\partial_ta_q+a_q^*i\partial_ta_c\), so

\[
S=\int dt\left\{a_q^*\left(i\partial_t-\omega_0+\tfrac{i\Gamma}{2}\right)a_c+a_c^*\left(i\partial_t-\omega_0-\tfrac{i\Gamma}{2}\right)a_q+i(\kappa+G)|a_q|^2\right\}.
\]

This answers your third point. Exchanging \(a\) and \(a^\dagger\) in the jump operator reverses the sign of the antisymmetric part, which is the damping, and leaves the \(|a_q|^2\) part, which is the noise. Rates subtract in the first and add in the second.

**Green functions**

In frequency space \(i\partial_t\to\omega\), and \(S=\int\frac{d\omega}{2\pi}\psi^\dagger D\psi\) with \(\psi=(a_c,a_q)^T\). A Gaussian weight \(e^{i\psi^\dagger D\psi}\) gives \(\langle\psi\psi^\dagger\rangle=iD^{-1}\). Writing \(R=\omega-\omega_0+i\Gamma/2\), with \(R^*\) its conjugate,

\[
D=\begin{pmatrix}0&R^*\\R&i(\kappa+G)\end{pmatrix},\qquad
D^{-1}=\begin{pmatrix}-i(\kappa+G)/|R|^2&1/R\\1/R^*&0\end{pmatrix}=\begin{pmatrix}G^K&G^R\\G^A&0\end{pmatrix}.
\]

To identify the entries, recall that the + branch is time-ordered, the − branch is anti-time-ordered, and − fields stand to the left of + fields. For \(t>t'\),

\[
\langle a_c(t)a_q^*(t')\rangle=\tfrac12\langle aa^\dagger-a^\dagger a+aa^\dagger-a^\dagger a\rangle=\langle[a(t),a^\dagger(t')]\rangle,
\]

and for \(t<t'\) the four terms cancel. Hence \(G^R(t)=-i\theta(t)\langle[a(t),a^\dagger(0)]\rangle\). With all signs positive, \(\langle a_ca_c^*\rangle=\langle\{a,a^\dagger\}\rangle\), whose equal-time value is \(2n+1\), where \(n=\langle a^\dagger a\rangle\).

**Linewidth**

The spectral function is

\[
A(\omega)=-2\,\mathrm{Im}\,\frac1R=\frac{\Gamma}{(\omega-\omega_0)^2+\Gamma^2/4}.
\]

It falls to half its peak at \(\omega-\omega_0=\pm\Gamma/2\), so the full width at half maximum is \(\Gamma=\kappa-G\) in angular frequency. Since \(\int dx/(x^2+b^2)=\pi/b\), its area over \(d\omega/2\pi\) is 1, as the commutator requires.

The emitted light has the same width. Its spectrum is the transform of \(\langle a^\dagger(0)a(t)\rangle=\langle a_+(t)a_-^*(0)\rangle\). Expanding in \(a_c,a_q\) gives

\[
\tfrac i2(G^K-G^R+G^A)=\frac{(\kappa+G)-\Gamma}{2|R|^2}=\frac{G}{(\omega-\omega_0)^2+\Gamma^2/4},
\]

where I used \(G^R-G^A=(R^*-R)/|R|^2=-i\Gamma/|R|^2\).

**Steady occupation**

For \(G<\kappa\),

\[
2n+1=\int\frac{d\omega}{2\pi}\,iG^K=\frac{\kappa+G}{2\pi}\cdot\frac{2\pi}{\Gamma}=\frac{\kappa+G}{\kappa-G}
\quad\Rightarrow\quad n=\frac{G}{\kappa-G}.
\]

As \(G\to\kappa\) from below, \(n\) diverges and the line narrows, while \(n\Gamma=G\) stays finite. The noise does not grow singularly; the damping that limits its effect disappears.

Two limits are useful. For \(G=0\), \(n=0\) and the width is \(\kappa\); the remaining noise is that of the vacuum. For a thermal bath, \(\kappa=\gamma(N+1)\) and \(G=\gamma N\), so \(\Gamma=\gamma\) and \(n=N\): the width does not depend on temperature.

**At and above \(G=\kappa\)**

With \(\hat N=a^\dagger a\), the master equation gives

\[
\dot n=\kappa\langle\hat N(\hat N-1)-\hat N^2\rangle+G\langle(\hat N+1)^2-\hat N(\hat N+1)\rangle=-\Gamma n+G.
\]

From the vacuum, \(n(t)=\frac G\Gamma(1-e^{-\Gamma t})\). The relaxation time \(1/\Gamma\) diverges together with \(n\). At \(G=\kappa\), \(n=\kappa t\); for \(G>\kappa\), \(n\) grows exponentially.

No steady state is hidden behind this growth. In a steady state the net flow between levels \(m\) and \(m+1\) must vanish, starting from \(m=0\), below which there is nothing. So \(\kappa(m+1)p_{m+1}=G(m+1)p_m\), and \(p_m\propto(G/\kappa)^m\), which can be normalised only for \(G<\kappa\).

As a numerical test, I inverted the sliced action, with the free rotation over each step kept as the exact phase \(e^{-i\omega_0\delta}\) (the first-order factor \(1-i\omega_0\delta\) has modulus above 1 and converges much more slowly), for \(\kappa=1\), \(G=0.6\), \(\omega_0=2\), \(T=5\), starting from the vacuum and extrapolating to zero step. It gives \(Z=1.00000\) and \(n(T)=1.29700\), equal to \(1.5(1-e^{-2})\) to these digits. Solving the master equation in number states at the same rates gives a steady \(n=1.500\) and an emission width of 0.400, as derived.

**A laser mode below threshold**

Take one mode of a GaAs quantum-well vertical-cavity laser at 850 nm, with rough typical values: cavity loss \(C=500\ \mathrm{ns^{-1}}\) (a photon lifetime of 2 ps), absorption in the wells \(B=500\ \mathrm{ns^{-1}}\), and stimulated-emission coefficient \(G=900\ \mathrm{ns^{-1}}\). Absorption is also a one-photon loss, so \(\kappa=C+B=1000\ \mathrm{ns^{-1}}\) and

\[
\Gamma=100\ \mathrm{ns^{-1}},\qquad \frac{\Gamma}{2\pi}=15.9\ \mathrm{GHz},\qquad n=\frac{900}{100}=9 .
\]

In wavelength the width is \(\lambda^2\Delta\nu/c=0.038\) nm. If all of the cavity loss \(C\) is transmission through the mirrors, the power leaving the cavity is \((hc/\lambda)\,C\,n\approx1.05\ \mathrm{\mu W}\).

Holding \(\kappa\) fixed and raising \(G\), the ideal model gives:

| \(G/\kappa\) | \(n\) | \(\Gamma/2\pi\) (GHz) |
|---|---|---|
| 0.5 | 1 | 79.6 |
| 0.9 | 9 | 15.9 |
| 0.99 | 99 | 1.59 |
| 0.999 | 999 | 0.159 |

In a real diode, pumping changes the absorption too, so this sweep is not a pump curve.

Close to threshold the assumption of constant rates fails, because photons consume the carriers that provide the gain. Let the net gain be \(g=G-B=400\ \mathrm{ns^{-1}}\), the carrier lifetime \(\tau=1\) ns, and the carrier number \(1.5\times10^6\), of which \(0.75\times10^6\) are needed for transparency. For a gain linear in carrier number, the slope is \(s=400/(0.75\times10^6)=5.33\times10^{-4}\ \mathrm{ns^{-1}}\) per carrier. Stimulated emission removes \(\tau gn\) carriers, which lowers the gain by \(s\tau gn=1.9\ \mathrm{ns^{-1}}\), or 1.9 % of \(\Gamma\). At this working point the linear model is adequate.

The carrier numbers are only illustrative. For thermal carriers, \(G/B=1.8\) means that the quasi-Fermi levels are separated by only about \(0.6\,k_BT\) more than the photon energy. Simple band filling reaches this at about 1.2 times the transparency number, not twice. With the same total carrier number, the slope \(s\) is then about three times larger and the depletion about 6 % of \(\Gamma\), which is still a small correction. The estimates below use the original slope unless stated otherwise.

Now pump until gain and loss would be equal without depletion. Depletion itself must then supply the damping, \(\Gamma=s\tau gn\). With \(g\approx C\) and \(n\approx\kappa/\Gamma\),

\[
\Gamma\approx\sqrt{s\tau C\kappa}\approx16\ \mathrm{ns^{-1}},\qquad n\approx61 .
\]

In this rough estimate the mode holds some tens of photons at this pump level (about 35 with the steeper slope), where the ideal model would diverge. Stronger pumping still raises \(n\): depletion keeps the mean gain just below the loss. But \(n=G/(\kappa-G)\), evaluated with the mean gain, overestimates \(n\) more and more as the pump rises. The photon balance is now \(\langle\kappa\hat N\rangle=\langle G(\hat N+1)\rangle\), where the absorption contained in \(\kappa\) can also follow the carrier number. The average on the right does not factorise, because a high photon number depletes the gain. The linewidth \(\kappa-G\) does not carry over either, because the gain responds to the photon number and the carriers shift \(\omega_0\). The last two rows of the table therefore belong to the ideal model only.

Estimates of some other neglected effects are small at the working point:

- **Gain bandwidth.** If gain and absorption follow a Lorentzian of half-width \(10^4\ \mathrm{ns^{-1}}\), \(n\) falls by 2.4 % and the linewidth by 2.0 %.
- **Carrier noise.** Fluctuations of the carrier number shift the refractive index and hence \(\omega_0\). With a ratio of index to gain response (the alpha factor) of 3, the spread in \(\omega_0\) has a full width of about 2.4 % of \(\Gamma\), or about 7 % with the steeper slope.
- **Heat and counter-rotating terms.** The thermal photon number at 300 K is about \(3\times10^{-25}\), and \(\kappa/\omega_0\approx4.5\times10^{-4}\).

The numerical output below lists these values for the original slope, and the growth at \(G\ge\kappa\).

## Values computed for the example and the checks

```
MODEL TESTS (loss rate = 1, times in units of 1/loss rate)
gain rate 0.6, frequency 2.0, path-integral time 5.0
sliced path integral: Z = 1.00000 (expected 1)
sliced path integral: n(T) = 1.29700
formula from vacuum:  n(T) = 1.29700
sliced |i G^R(T/4)| = 0.77880, formula 0.77880
sliced |<q q*>| at unequal times = 1.1e-08
Fock space: steady n = 1.500000, formula 1.500000
Fock space: emission FWHM = 0.400000, formula 0.400000
area of spectral function over d omega/2pi = 1.000000
from vacuum, gain 1.0, time 2.5: n = 2.5000
from vacuum, gain 1.0, time 5.0: n = 5.0000
from vacuum, gain 1.3, time 2.5: n = 4.8403
from vacuum, gain 1.3, time 5.0: n = 15.0873
LASER MODE BELOW THRESHOLD (rough typical parameters)
wavelength = 850 nm
cavity loss = 500 1/ns, absorption = 500 1/ns
total loss kappa = 1000 1/ns, gain G = 900 1/ns
Gamma = 100 1/ns, relaxation time 1/Gamma = 10.0 ps
linewidth Gamma/2pi = 15.92 GHz = 0.0384 nm
line without gain, kappa/2pi = 159.2 GHz
noise-to-damping ratio 2n+1 = 19.000
steady photon number n = 9.0000
power leaving the cavity = 1.052 uW
SWEEP at fixed kappa: G/kappa, n, linewidth (GHz), n*Gamma (1/ns)
  0.500      1.000   79.5775    500.0
  0.900      9.000   15.9155    900.0
  0.990     99.000    1.5915    990.0
  0.999    999.000    0.1592    999.0
NEGLECTED EFFECTS (rough estimates)
gain dephasing rate = 10000 1/ns
  change of n = -2.44 %, of linewidth = -1.97 %
carriers = 1.50e+06, at transparency = 7.50e+05
carrier lifetime = 1.0 ns, alpha factor = 3.0
net gain = 400 1/ns, slope per carrier = 5.33e-04 1/ns
gain lost by depletion = 1.92 1/ns = 1.92 % of Gamma
carrier-noise jitter FWHM = 2.41 1/ns = 2.41 % of Gamma
thermal photons at 300 K = 3.1e-25
counter-rotating parameter kappa/omega0 = 4.5e-04
depletion cuts off divergence near Gamma = 16 1/ns, n = 61
```
